Elastic field of a misfitting spherical quantum dot and its electron level

## First half: the elastic field of the sphere

### 1. The result

A spherical quantum dot is embedded in an infinite matrix. Cut free, the dot would be larger than the hole it occupies by the same small fraction ε0 along every axis. Then the strain inside the dot is uniform and isotropic, and the strain outside changes the shape of each small piece of matrix but not its volume:

inside: ε_ij = A δ_ij

outside: ε_ij = A (R/r)³ (δ_ij − 3 n_i n_j)

A = 3K_i ε0 / (3K_i + 4μ_m)

Here R is the radius of the hole, r the distance from its centre, and n = x/r the outward unit vector. K_i is the bulk modulus of the dot and μ_m the shear modulus of the matrix. The trace of the outer strain is A(R/r)³(3 − 3) = 0, so the outer strain is purely deviatoric, and it falls as 1/r³.

The result holds under these conditions:

- Both materials are linear, elastically isotropic solids, and strains are small.
- The misfit is a pure dilatation, the same along every axis and at every point of the dot.
- The interface is coherent: no atomic planes end there and nothing slips.
- The matrix is infinite and free of stress far away.

The elastic constants of dot and matrix may differ. The second half shows what happens when the misfit is a shear or the crystal is cubic.

### 2. Reference state and stress

The displacement u is measured from the unstrained lattice of the matrix. In the dot this means that each atom is referred to the matrix lattice site to which it corresponds. The total strain is

ε_ij = ½(∂_i u_j + ∂_j u_i).

A free dot would show the total strain ε0 δ_ij without any stress. Stress therefore comes from the difference, the elastic strain:

e_ij = ε_ij − ε0 δ_ij in the dot, e_ij = ε_ij in the matrix.

With tension counted positive, the isotropic stress law is

σ_ij = (K − 2μ/3) δ_ij e_kk + 2μ e_ij,

where a repeated index is summed. Taking the trace gives σ_kk = 3K e_kk, which confirms that K is the bulk modulus.

### 3. Why the displacement is radial

The equations are linear and the elastic energy is positive. The difference of two solutions would be a decaying field without any misfit. Its energy reduces to a surface term at infinity, which vanishes, so its strain is zero and the solution is unique.

The problem is unchanged by every rotation about the centre, so the unique solution is unchanged too. A rotation about the line through the centre and x leaves x in place; it must also leave u(x) in place, so u(x) lies along that line:

u_i = u(r) n_i = (u/r) x_i.

Differentiate with ∂_j r = n_j:

∂_j u_i = (u/r) δ_ij + x_i n_j (u/r)′.

Since x_i = r n_i and r(u/r)′ = u′ − u/r,

ε_ij = (u/r)(δ_ij − n_i n_j) + u′ n_i n_j.

The strain is u′ along the radius and u/r along each of the two tangential directions. The trace, which is the relative change of volume, is

θ = u′ + 2u/r.

### 4. Equilibrium

Without body forces, ∂_j σ_ij = 0. Within each material the misfit is constant and drops out of the derivative. Inserting the stress law,

(K − 2μ/3) ∂_i θ + μ ∂_j(∂_j u_i + ∂_i u_j) = 0.

The last term is μ ∂_i θ, because ∂_j u_j = θ. Hence

(K + μ/3) ∂_i θ + μ ∇²u_i = 0.

A radial field is a gradient: u_i = ∂_i φ with φ′ = u. Therefore ∇²u_i = ∂_i ∇²φ = ∂_i θ, and

(K + 4μ/3) ∂_i θ = 0.

So θ is constant in each material. Multiplying θ = u′ + 2u/r by r² gives (r²u)′ = θ r², and one integration yields

u = θ r/3 + B/r².

In the dot, B must vanish, since otherwise u would diverge at the centre. In the infinite matrix, θ must vanish, since otherwise the strain would not decay. Continuity of u at R joins the two:

u = A r for r < R, u = A R³/r² for r > R.

The absence of volume change outside thus holds whatever the values of the isotropic elastic constants. It has a simple geometric form. The volume pushed outward through a sphere of radius r is 4πr²u = 4πAR³, the same for every r > R. What enters a shell at its inner face leaves at its outer face.

### 5. The constant A

The radial stress must be continuous at R. In the dot the elastic strain is (A − ε0)δ_ij, with trace 3(A − ε0), so

σ_rr = (K_i − 2μ_i/3)·3(A − ε0) + 2μ_i(A − ε0) = 3K_i(A − ε0).

The shear modulus μ_i of the dot has cancelled, because the dot is compressed equally along all axes. In the matrix θ = 0 and u′ = −2AR³/r³, so

σ_rr = 2μ_m u′ = −4μ_m A (R/r)³.

Equating both at r = R,

3K_i(A − ε0) = −4μ_m A,

A(3K_i + 4μ_m) = 3K_i ε0,

which is the stated A. The elastic strain in the dot is

A − ε0 = −4μ_m ε0/(3K_i + 4μ_m),

and the pressure in the dot is p = −σ_rr = 4μ_m A.

For a dot that is too large, ε0 > 0, the matrix is pushed outward while the dot is under pressure. The matrix resists through its shear modulus alone, since its volume does not change. If μ_m tends to zero, A tends to ε0 and the dot relaxes fully. If μ_m is very large, A tends to zero and the dot carries the whole misfit. A very stiff dot, K_i → ∞, also gives A → ε0, now because the dot refuses compression.

### 6. The strain in the matrix

With u = AR³/r², the two distinct strains are

radial: u′ = −2A(R/r)³

tangential: u/r = A(R/r)³.

Placed in the tensor of part 3 they give

ε_ij = A(R/r)³[(δ_ij − n_i n_j) − 2 n_i n_j] = A(R/r)³(δ_ij − 3 n_i n_j).

For ε0 > 0 the matrix is squeezed along the radius and stretched around the dot. The total strain jumps at the interface: its radial component goes from A to −2A. The tangential components are continuous, as a coherent interface requires.

### 7. Elastic energy

The energy is half the integral of stress times elastic strain:

W = ½∫σ_ij(ε_ij − ε*_ij) dV,

with ε*_ij = ε0 δ_ij in the dot and zero outside. The first term can be written ∫σ_ij ∂_j u_i dV = ∫∂_j(σ_ij u_i) dV, because σ is symmetric and ∂_jσ_ij = 0. It becomes a surface integral. At the interface the two sides cancel, since traction and displacement are continuous. At infinity σ u r² falls as r⁻³ · r⁻² · r² = r⁻³ and vanishes. With σ_ij = −p δ_ij in the dot and V = 4πR³/3,

W = −½ · (−p) · 3ε0 V = (3/2) p ε0 V = 6μ_m A ε0 V.

The matrix share can be computed directly. For a traceless strain the energy density is μ_m ε_ij ε_ij, and the squares add to A²(R/r)⁶(4 + 1 + 1). Then

W_matrix = 6μ_m A² R⁶ ∫ 4πr² r⁻⁶ dr = 6μ_m A² V,

where the integral from R to infinity equals 4π/(3R³). The matrix holds the fraction A/ε0 of the energy, although its density is unchanged.

### 8. A worked case

Take round parameters in the regime of an InGaAs dot in GaAs, all of them rough: R = 6 nm, ε0 = 0.04, K_i = 66 GPa, μ_m = 49.2 GPa and a matrix bulk modulus K_m = 76 GPa. Then 3K_i = 198 GPa and 4μ_m = 196.8 GPa, so

A = 198 × 0.04/(198 + 196.8) = 0.0201

A − ε0 = −0.0199

p = 196.8 GPa × 0.02006 = 3.9 GPa.

The misfit is shared almost equally, because 3K_i and 4μ_m happen to be nearly equal. Just outside the dot the radial strain is −0.040 and the tangential strain 0.020. At r = 2R both are smaller by 2³ = 8, namely −0.0050 and 0.0025. The energy is

W = 6 × 49.2 GPa × 0.02006 × 0.04 × (4π/3)(6 nm)³ ≈ 1340 eV.

### 9. A matrix of finite size

Let the matrix end at a free concentric sphere of radius R_o. The term linear in r may now remain outside the dot:

u = D r + B/r².

Its trace is 3D and its radial stress is 3K_m D − 4μ_m B/r³. This must vanish at R_o:

D = 4μ_m B/(3K_m R_o³).

Write b = B/R³ and x = (R/R_o)³. Continuity of u at R gives A = D + b, with D = 4μ_m b x/(3K_m). Continuity of radial stress gives

3K_i(D + b − ε0) = 3K_m D − 4μ_m b = −4μ_m b(1 − x).

Collecting the terms in b,

b = 3K_i ε0 / [3K_i(1 + 4μ_m x/(3K_m)) + 4μ_m(1 − x)].

The free surface thus adds a uniform dilatation 3D to the matrix, and the outer strain is no longer purely deviatoric. For R_o = 5R = 30 nm, x = 1/125 and 3D = 4.2 × 10⁻⁴, while A rises from 0.02006 to 0.02021. A direct numerical minimum of the elastic energy on radial elements, with a dot shear modulus of 35 GPa, also gives A = 0.02021. Lowering that shear modulus to 14 GPa changes no displacement by more than 10⁻⁸ R, in agreement with part 5.

The limit R_o → ∞ needs care. The strain D vanishes, but the volume gained at the free surface does not:

4πR_o² u(R_o) = 4π(B + D R_o³) = 4πB[1 + 4μ_m/(3K_m)].

A very small dilatation over a very large volume leaves a finite sum. The local strain near the dot has a clean infinite limit; the total volume change depends on the condition at the outer surface.

### 10. Can the interface stay coherent?

Coherence was assumed. A dislocation loop around the equator could relieve part of the misfit by removing a disc of material of thickness b_L, the Burgers length. The normal stress on this disc is uniform, so the work released is

W_rel = p πR² b_L.

The cost can be estimated from a straight screw dislocation. At distance ρ from its line the shear is b_L/(2πρ), and the energy density is ½μ_m times its square. Integrating over 2πρ dρ from b_L to R gives (μ_m b_L²/4π) ln(R/b_L) per length. For a line of length 2πR,

W_line ≈ ½ μ_m b_L² R ln(R/b_L).

With b_L = 0.4 nm, W_rel is about 1100 eV and W_line about 400 eV. This estimate is crude. The loop has edge character, which raises it by the factor 1/(1 − ν) to about 520 eV, and the logarithm of a closed loop differs from that of a straight line. The standard result for such a loop in an isotropic medium is

W_loop = μ_m b_L² R [ln(8R/r_c) − 1] / [2(1 − ν)],

with Poisson ratio ν = 0.234 here and a core radius r_c that elasticity does not supply. The constant −1 beside the logarithm depends on how r_c is defined. It gives about 730 eV for r_c = b_L and about 1000 eV for r_c = b_L/4. If r_c is instead the width left out at the rim of the disc when the work of closing it is computed, the constant is −2 and the values are roughly 500 and 800 eV. The work released is larger in each case, by a margin that depends on the treatment of the core. The coherent sphere is therefore probably not the state of lowest energy. In that case it is at best metastable, kept by whatever barrier opposes the creation of the loop; that barrier is not calculated here.

## Second half: other misfits, cubic crystals and the confined electron

### 11. What is carried over

A dot of radius R has misfit ε0 and lies in a matrix with bulk modulus K_m and shear modulus μ_m. The total strain is A δ_ij inside and A(R/r)³(δ_ij − 3n_i n_j) outside, with n = x/r. The elastic strain in the dot is (A − ε0)δ_ij. The worked case has R = 6 nm, ε0 = 0.04, A = 0.0201 and an elastic trace 3(A − ε0) = −0.0598 in the dot.

### 12. The sphere as a sum of plane layers

A second derivation shows which assumption produces which part of the result. Let dot and matrix now have the same stiffness C_ijkl, of any symmetry, and let the misfit ε*_ij be any uniform strain. Let χ(x) be 1 in the dot and 0 outside. The stress is C_ijkl(∂_l u_k − ε*_kl χ), and equilibrium reads

C_ijkl ∂_j ∂_l u_k = τ_ij ∂_j χ, τ_ij = C_ijkl ε*_kl.

First replace χ by a function g(s) of the single coordinate s = m·x, with m a fixed unit vector. Try u = a v(s). Each derivative brings a factor m:

Γ_ik a_k v″ = τ_ij m_j g′, Γ_ik = C_ijkl m_j m_l.

This is solved by

a(m) = Γ⁻¹τm, v′ = g.

The sphere can be built from such layers. Choose v(s) = s for |s| < R and v = 0 otherwise. Its derivative g is 1 for |s| < R, with a negative spike of weight R at each of s = ±R. Average g(m·x) over all directions m. With t the cosine of the angle between m and x,

½∫₋₁¹ g(rt) dt = [v(r) − v(−r)]/(2r).

This is 1 for r < R and 0 for r > R, which is χ. By linearity,

u_i(x) = (1/4π)∫ a_i(m) v(m·x) dΩ.

Inside the dot |m·x| < R for every m, so v = m·x and

u_i = x_j (1/4π)∫ a_i m_j dΩ.

This is linear in x. Uniform strain inside the sphere therefore follows from the uniform misfit and the spherical shape; it does not need isotropy.

For an isotropic medium, the equilibrium equation of part 4 gives Γ_ik = μ δ_ik + (K + μ/3) m_i m_k. Hence Γm = Mm with M = K + 4μ/3. For a dilatation τ_ij = 3Kε0 δ_ij, so a = (3Kε0/M) m. The average of m_i m_j is δ_ij/3, and the inner strain is Kε0/M = 3Kε0/(3K + 4μ), in agreement with A for equal moduli. The trace is

θ(x) = (1/4π)∫ a·m g(m·x) dΩ = (3Kε0/M) χ(x),

because a·m is the same for all m. It vanishes outside.

### 13. A shear misfit

Suppose that the misfit is uniform but traceless, in an isotropic medium. Then τ = 2με*, and

a·m = (2μ/M) q(m), q(m) = ε*_ij m_i m_j,

since Γ⁻¹m = m/M. This now depends on direction. Average q over the directions m that share the same t. The part of m across n contributes (1 − t²)(δ_ij − n_i n_j)/2, and ε* has no trace, so

q averages to t² q(n) − ½(1 − t²) q(n) = ½(3t² − 1) q(n).

The trace outside becomes

θ = (2μ/M) q(n) · ½∫₋₁¹ ½(3t² − 1) g(rt) dt.

Use g(rt) = (1/r) dv(rt)/dt and integrate by parts. The end terms vanish for r > R. Without the factor ½ in front, the integral is then

−(1/r)∫ 3t · rt dt over |t| < R/r, which equals −2(R/r)³.

Therefore

θ = −(2μ/M) q(n) (R/r)³.

The strain inside is uniform, yet the matrix changes its volume locally. For the misfit ε0(−½, −½, 1) along x, y, z, with μ = 49.2 GPa and M = 76 + 65.6 = 141.6 GPa, the trace on the z axis at 1.5R is

−(98.4/141.6) × 0.04/1.5³ = −0.0082.

Numerical differentiation of the layer integral gives the same value. A uniform misfit is therefore not enough: it must be equal along all axes if the outer strain is to be deviatoric.

### 14. A cubic crystal

Semiconductors such as GaAs are cubic, with three stiffnesses C11, C12 and C44. A dilatational misfit again gives uniform strain inside, and by cubic symmetry it is isotropic. Outside, the trace no longer vanishes.

Its value at the interface follows from two conditions. Since u is continuous, its gradient can jump only in the normal direction: outer minus inner gradient is c_i n_j. Continuity of traction requires C_ijkl n_j n_l c_k = −τ_ij n_j, so c = −a(n). Hence

θ_out = θ_in − n·a(n).

Here τ_ij = (C11 + 2C12)ε0 δ_ij. Along [100], Γn = C11 n. Along [111] the strain n_i n_j has all entries 1/3; its normal stresses are (C11 + 2C12)/3 and its shear stresses 2C44/3. Each row of the traction adds one normal and two shear stresses, so Γn = (C11 + 2C12 + 4C44)n/3. Thus

[100]: n·a = (C11 + 2C12)ε0/C11

[111]: n·a = 3(C11 + 2C12)ε0/(C11 + 2C12 + 4C44).

For 120, 54 and 60 GPa these are 228 × 0.04/120 = 0.0760 and 684 × 0.04/468 = 0.0585. The layer average gives θ_in = 0.0659, and the outer traces are −0.0101 along [100] and +0.0074 along [111]. They are not small beside the elastic trace of −0.0598 in the dot.

The average of θ over all directions of x at fixed r > R still vanishes. In the layer integral this average replaces g(m·x) by ½∫g(rt)dt, which is zero outside for every m. Cubic anisotropy makes lobes of compression and dilatation that cancel over each sphere.

### 15. The electron's potential well

The conduction band edge at the zone centre is taken as a nondegenerate level of a cubic crystal. To first order its shift is linear in the elastic strain. Cubic symmetry forbids a preferred axis and any linear shear term, so the trace alone can enter:

δE_c = a_c e_kk.

With a deformation potential a_c = −6 eV, the edge in the dot rises by

(−6 eV)(−0.0598) = 0.359 eV.

In the isotropic model the matrix edge does not move, because the outer trace is zero. An electron in this zone-centre valley therefore meets a square well, in spite of the long-ranged strain around the dot. The L and X valleys do respond to shear at first order. In GaAs the L valleys lie about 0.3 eV above the zone-centre edge and have a shear deformation potential of roughly 14 eV or more, so a radial strain near −0.04 lowers them by about 0.5 eV at the interface along the [111] axes. These narrow pockets are not treated here. If the unstrained depth is 0.600 eV, the strained depth is V0 = 0.600 − 0.359 = 0.241 eV.

Let the electron have mass m_i in the dot and m_o outside, and let E be counted from the strained band edge of the dot. The envelope function F obeys

−(ħ²/2) ∇·[(1/m)∇F] + V F = E F.

For a state without angular momentum, rF obeys a one-dimensional equation in each region, so

F ∝ sin(kr)/r inside, k² = 2m_i E/ħ²

F ∝ exp(−κr)/r outside, κ² = 2m_o(V0 − E)/ħ².

F is continuous, and integrating the equation across the interface shows that F′/m is continuous. Dividing one condition by the other,

(k cot kR − 1/R)/m_i = −(κ + 1/R)/m_o.

For m_i = 0.045 and m_o = 0.067 electron masses, the lowest root is E = 0.113 eV. A diagonalization on a radial grid gives the same value. The level lies 0.241 − 0.113 = 0.128 eV below the matrix edge.

Without strain, with the masses and radius held fixed, the level is 0.146 eV above the dot edge and is bound by 0.454 eV. Strain thus removes 0.359 eV of depth but 0.326 eV of binding. The difference arises because a lower barrier also lowers E: the derivative dE/dV0 equals the probability of finding the electron outside, which is positive.

### 16. Piezoelectric potential of the outer shear

In a zinc-blende crystal, shear strain creates the polarization P_x = 2e14 ε_yz, and cyclic permutations. This is the part linear in the strain; quadratic terms, which may matter near the interface at strains of a few percent, are left out. The dot has no shear, so P = 0 there. Outside, ε_yz = −3AR³yz/r⁵ and

P_x = −6e14 A R³ yz/r⁵.

Since ∂_x(yz/r⁵) = −5xyz/r⁷, the three equal terms of the divergence add to

∇·P = 90 e14 A R³ xyz/r⁷.

Let the permittivity ε_s be uniform, G = e14A/ε_s and T = xyz/r³. Gauss's law without free charge gives ∇²φ = ∇·P/ε_s. For φ = f(r)T, where xyz is a harmonic polynomial of degree three,

f″ + 2f′/r − 12f/r² = 90GR³/r⁴.

The trial c/r² gives (6 − 4 − 12)c = 90GR³, so c = −9GR³. Adding the solutions of the homogeneous equation,

f = N r³ inside, f = −9GR³/r² + H/r⁴ outside.

At R, P·n = −18e14A T. Continuity of φ and of the normal displacement field −ε_s∇φ + P requires

N R³ = −9GR + H/R⁴

3N R² + 4H/R⁵ = 36G.

The first gives 3NR² = −27G + 3H/R⁵. Inserted in the second, 7H/R⁵ = 63G. Hence H = 9GR⁵ and N = 0:

φ = 0 inside, φ = −9G(R³/r² − R⁵/r⁴) xyz/r³ outside.

The bracket is largest at r = √2 R, where it equals R/4. The largest |T|, along the [111] axes, is 1/(3√3). The peak is therefore (√3/4)GR. With e14 = 0.16 C/m² and a relative permittivity of 13, the peak electron energy is 72 meV, with signs that alternate from octant to octant. This value belongs to the isotropic strain field; with the cubic stiffnesses of part 14 the peak is a little under 60 meV. The average over each sphere is zero, so the s level has no first-order shift from it.

### 17. The model beside a real dot

The parameters are rough values for InGaAs in GaAs, but a sphere 12 nm high is not typical: grown dots are usually much flatter, a few nanometres high and wider than they are high. Shape is the assumption that real dots break most plainly. For equal isotropic moduli it does not alter the trace. With u = ∇φ, equilibrium gives M∂_iθ = 3Kε0 ∂_iχ, so θ = 3Kε0χ/M for any shape, and the band-edge shift stays. The same argument holds when only the bulk moduli differ: with a common μ, θ = 3K_iε0χ/(K_i + 4μ/3) for any shape. With unequal shear moduli, as in the worked case, or in a cubic crystal, the shift does depend on shape. In the limit of a very thin flat dot the matrix fixes the two in-plane elastic strains at −ε0 and the normal stress vanishes. The elastic trace is then −4μ_i ε0/(K_i + 4μ_i/3) = −0.0497 for μ_i = 35 GPa, and the edge rises by 0.298 eV instead of 0.359 eV. Shape also alters the confinement energy. At fixed depth, if size and shape are both free, the binding, here 0.128 eV, may lie anywhere between zero and 0.241 eV.

The other omissions have these sizes in the worked case:

- Cubic anisotropy shifts the matrix edge at the interface by +61 meV along [100] and −45 meV along [111] when the dot has the moduli of the matrix, if a_c is the same there; with K_i = 66 GPa the values are about +57 and −42 meV. These shifts average to zero over a sphere. The dot edge moves by −9 meV, computed with matrix moduli in both regions.
- A free concentric surface at 30 nm moves the matrix edge by −2.5 meV and the dot edge by −2.7 meV, so the well depth changes by only about 0.2 meV. A flat surface has a different field, so these are sizes and not corrections.
- Finite strain enters at relative order ε0, which is 14 meV of the edge shift times a factor not calculated here. That factor can reach two or three, because the bulk modulus of a semiconductor rises by about 4 to 5 GPa per GPa of pressure.
- A difference in thermal expansion of 10⁻⁶ per K, over cooling from 750 to 300 K, changes the misfit by 4.5 × 10⁻⁴ and the edge shift by about 4 meV.
- If the mass in the dot grows with energy as m_i(1 + E/E_g), the level falls by less than E²/E_g = 13 meV for a gap E_g of 1.0 eV. The larger mass reduces only the kinetic energy inside the dot, which is less than E. The pressure also widens the gap and raises the band-edge mass of the dot; a mass of 0.060 in place of 0.045 would lower the level by about 12 meV.

At 300 K the thermal energy is 26 meV, and the level lies 4.9 times this amount below the matrix edge. Holes and alloy disorder are not treated. The computed values are listed in the numerical output below.

Values computed for the example and the checks

```
dot radius R = 6.0 nm; misfit e0 = 0.040
dot bulk modulus = 66.0 GPa
matrix bulk, shear modulus = 76.0, 49.2 GPa
cubic C11, C12, C44 = 120, 54, 60 GPa
deformation potential = -6.0 eV
masses dot, matrix = 0.045, 0.067 m_e
internal total strain A = 0.02006
internal elastic strain A-e0 = -0.01994
internal elastic trace = -0.05982
external radial strain at R = -0.04012
external tangential strain at R = 0.02006
external radial strain at 2R = -0.00502
external tangential strain at 2R = 0.00251
pressure in dot = 3.948 GPa
elastic energy = 1338 eV
finite elements, R_o/R = 5: A = 0.02021
formula, same finite matrix: A = 0.02021
shear misfit, external trace at 1.5R on z = -0.00824
unstrained well depth = 0.600 eV
strain shift of dot band edge = 0.359 eV
strained well depth = 0.241 eV
s level above dot edge, strained = 0.1133 eV
same from radial grid = 0.1133 eV
s level above dot edge, no strain = 0.1459 eV
binding below matrix edge, strained = 0.1278 eV
binding, no strain = 0.4541 eV
-- neglected effects --
cubic: trace just outside [100] = -0.01010
cubic: trace just outside [111] = 0.00744
cubic: edge shift outside [100] = 60.6 meV
cubic: edge shift outside [111] = -44.6 meV
cubic minus isotropic, dot edge (equal moduli) = -8.9 meV
free outer sphere at 30 nm: matrix trace = 4.16e-04
free outer sphere: matrix edge shift = -2.5 meV
finite strain, order e0*shift = 14 meV
expansion mismatch = 1.0e-06 1/K, from 750 to 300 K
thermal misfit change, size = 4.50e-04
thermal change of edge shift, size = 4.0 meV
piezoelectric e14 = 0.16 C/m2; permittivity = 13
peak piezoelectric energy outside = 72 meV
peak at r/R = 1.414
nonparabolicity, order E^2/gap (gap 1.0 eV) = 13 meV
thermal energy at 300 K = 25.9 meV
binding / thermal energy = 4.9
loop Burgers length = 0.4 nm
loop: work released = 1115 eV
loop: rough line energy = 399 eV
```
